# Magnetic force theorem and constraining fields in a mean-field Hubbard model

## One electron on two sites

Put one electron on two sites joined by a hopping amplitude $-t$, with on-site repulsion $U$. In mean field the electron occupies the bonding orbital with spin up. Each site carries the moment $M=n_\uparrow-n_\downarrow=1/2$, and the exchange field $B=UM/2$ splits up from down levels by $\Delta=2B=UM$. A single electron has no repulsion energy, so its energy is $-t$.

Tilt the two *moments* by $+\theta$ and $-\theta$. The site spinors are $(\cos\frac\theta2,\pm\sin\frac\theta2)$, their overlap is $\cos\theta$, and the energy is $-t\cos\theta$. The rise is

$$\delta E_{\rm moments}=\tfrac12 t\theta^2 .$$

Now tilt the two *exchange fields* by $\pm\theta$ instead and take the change of the band energy. The component along $z$ shrinks, which costs $\frac12B\theta^2$. The transverse part $\mp B\theta\sigma_x$ couples the occupied level $-t-B$ to the antibonding down level $t+B$, with matrix element of size $B\theta$ and denominator $2t+\Delta$. Hence

$$\delta E_{\rm fields}=\frac{\Delta\theta^2}{4}-\frac{\Delta^2\theta^2}{4(\Delta+2t)}=\tfrac12t\theta^2\,\frac{\Delta}{\Delta+2t}.$$

The second result is smaller because the moments follow the fields only partly. The admixed amplitude is $c=B\theta/(\Delta+2t)$, the transverse moment on a site is $c$ in size, and the moment's tilt is $c/M=\theta\Delta/(\Delta+2t)$. Hopping between the sites pulls the moments back towards each other. Holding them at $\theta$ takes an additional, constraining field.

The magnetic force theorem uses the rotated fields. The general problem is to find its exchange constants and the correction due to constraining fields.

## Model and conventions

The mean-field energy is

$$E=\langle T\rangle+\frac U4\sum_i(n_i^2-\mathbf m_i^2),$$

with $\mathbf m_i=\langle\boldsymbol\sigma\rangle_i$ and $T$ the hopping energy with real symmetric matrix $h$. Varying it gives the one-electron potential $Un_i/2-\frac U2\mathbf m_i\cdot\boldsymbol\sigma$. I assume no spin-orbit coupling, a gap at $E_F$, and a stable collinear reference state with equal charges on all sites. The charge potential is then a constant and is dropped.

In the reference state $\mathbf m_i=M_is_i\hat z$ with $M_i>0$ and $s_i=\pm1$. Define

$$B_i=\tfrac12UM_i,\qquad \Delta_i=2B_i,\qquad A_i=B_iM_i .$$

A tilt $u_i$ towards $+x$ means $\mathbf e_i=(\sin u_i,0,s_i\cos u_i)$. Exchange constants are defined by $E=-\sum_{i\ne j}J_{ij}\,\mathbf e_i\cdot\mathbf e_j$, each pair counted twice. Since $\mathbf e_i\cdot\mathbf e_j\simeq s_is_j(1-\frac12u_i^2-\frac12u_j^2)+u_iu_j$, writing $\delta E=\frac12u^TKu$ gives

$$K_{ij}=-2J_{ij}\ (i\neq j),\qquad K_{ii}=2\sum_{j\ne i}s_is_jJ_{ij}. \tag{1}$$

Below, $K^0$ belongs to rotated fields and $K$ to rotated moments. Symbols $A,B,M$ without an index are diagonal matrices.

## First derivation: energies

**Rotated fields.** The density of states is $-\frac1\pi{\rm Im\,Tr}\,G$ with $G=(E+i0-H)^{-1}=\frac{d}{dE}\ln(E+i0-H)$. The number of states below $E$ is therefore $N(E)=-\frac1\pi{\rm Im\,Tr}\ln(E+i0-H)$ plus a constant. Integrating by parts,

$$\Omega=\int^{E_F}(E-E_F)\frac{dN}{dE}\,dE=-\int^{E_F}N\,dE .$$

At fixed electron number $\delta\Omega$ is the change of the sum of occupied levels. For $H\to H+V$, ${\rm Tr}\ln(1-GV)$ is added to the logarithm, and expanding it gives

$$\delta\Omega=-\frac1\pi{\rm Im}\int^{E_F}{\rm Tr}\left[GV+\tfrac12GVGV\right]dE. \tag{2}$$

Rotating the fields at fixed size gives $V_i=-B_iu_i\sigma_x+\frac12B_is_iu_i^2\sigma_z$. The first term of (2) is the expectation value of $V$. Since $\langle\sigma_x\rangle_i=0$ and $\langle\sigma_z\rangle_i=s_iM_i$, it equals $\frac12\sum_iA_iu_i^2$. In the second term the spin trace is

$${\rm tr}[\sigma_xG_{ij}\sigma_xG_{ji}]=G^\downarrow_{ij}G^\uparrow_{ji}+G^\uparrow_{ij}G^\downarrow_{ji}=2G^\uparrow_{ij}G^\downarrow_{ji},$$

because $G_{ij}=G_{ji}$ for real $h$. With

$$\chi_{ij}=\frac2\pi{\rm Im}\int^{E_F}G^\uparrow_{ij}G^\downarrow_{ji}\,dE, \tag{3}$$

the band energy changes by $\frac12u^TK^0u$, where

$$K^0=A-B\chi B. \tag{4}$$

From (1), $J_{ij}=-\frac12K^0_{ij}=\frac12B_i\chi_{ij}B_j$, and $B_i=\Delta_i/2$ gives the Liechtenstein formula

$$J_{ij}=\frac{1}{4\pi}\Delta_i\Delta_j\,{\rm Im}\int^{E_F}G^\uparrow_{ij}G^\downarrow_{ji}\,dE. \tag{5}$$

Here $\Delta_i$ is positive. If it carried the sign $s_i$, the formula would give $s_is_jJ_{ij}$, which is positive when the pair favours the reference order.

The diagonal of (4) must also agree with (1). By (2), a transverse field $b$ changes the band energy by $-\frac12b^T\chi b$. The slope of this energy with respect to $b_i$ is minus the transverse moment, so the field induces $m_x=\chi b$. Tilts $u_i=s_i\varphi$ rotate all fields rigidly, and the moments then rotate with them, so $\chi Bs=Ms$. Therefore $K^0s=As-BMs=0$, which is the diagonal rule in (1).

The integrand is analytic in the upper half plane and decays at least as $1/E^2$. The path can be turned into the vertical line $E_F+iy$:

$$J_{ij}=-\frac{\Delta_i\Delta_j}{4\pi}\int_0^\infty{\rm Re}\,[G^\uparrow_{ij}G^\downarrow_{ji}](E_F+iy)\,dy. \tag{6}$$

**Rotated moments.** Let $E_b[\mathbf b]$ be the lowest energy of $h-\mathbf b\cdot\boldsymbol\sigma$. The least hopping energy compatible with given moments is

$$T_s[\mathbf m]=\max_{\mathbf b}\Big\{E_b[\mathbf b]+\sum_i\mathbf b_i\cdot\mathbf m_i\Big\},$$

provided a field exists that produces these moments. The maximum is reached at such a field.

Keep the field $s_iB_i$ along $z$ and add a transverse field $b$ that creates $m_{x,i}=M_iu_i$. The moment sizes may then change by amounts $\delta M_i$ of order $u^2$, so $m_{z,i}$ changes by $s_i(\delta M_i-\frac12M_iu_i^2)$. Through the term $\mathbf b_i\cdot\mathbf m_i$ this contributes $B_i\delta M_i-\frac12A_iu_i^2$. By (2), a transverse field $b$ changes $E_b$ by $-\frac12b^T\chi b$. Maximizing $-\frac12b^T\chi b+b^Tm_x$ gives $m_x=\chi b$ and the value $\frac12m_x^T\chi^{-1}m_x$. The repulsion energy changes by $-\frac U2M_i\delta M_i=-B_i\delta M_i$ on each site, which cancels the size term. Charge changes of order $u^2$ drop out because the reference charges are equal and the total is fixed. Thus

$$K=M\chi^{-1}M-A. \tag{7}$$

A half-turn about $z$ reverses all $u_i$, so sizes and charges change only at order $u^2$. Letting the exchange fields follow the new sizes then alters the energy only at order $u^4$, and (7) holds for self-consistent sizes.

Holding the sizes exactly at $M_i$ is a stronger condition and can cost more already at order $u^2$. In a saturated ferromagnet, for example, it forces every site to stay fully polarized along its own axis. A single electron satisfies this automatically, but with several electrons, as on the ring below, it is approached only as the field along the moments grows without bound: the missing moment falls as the inverse square of that field. On that ring the mode energy at $q=0.4\pi$ then rises from 224.1 meV towards 241.2 meV.

From (4), $\chi^{-1}=B(A-K^0)^{-1}B$. Since $MB=A$,

$$K=A(A-K^0)^{-1}A-A=A(A-K^0)^{-1}\left[A-(A-K^0)\right]=A(A-K^0)^{-1}K^0 .$$

Writing the first $A$ as $(A-K^0)+K^0$ gives

$$K=K^0+K^0(A-K^0)^{-1}K^0. \tag{8}$$

Second-order perturbation theory lowers a ground-state energy, so $\chi$ is positive; I assume it invertible. Then $A-K^0=B\chi B$ is positive, and $K-K^0$ has no negative eigenvalue. For every pattern of small tilts, the rotated-field energy is at or below the constrained energy.

## Second derivation: torques

Let the fields point along tilts $v_i$ and the moments along tilts $u_i$. To first order $G$ changes by $GVG$ with $V_j=-B_jv_j\sigma_x$. The induced transverse moment is

$$M_iu_i=-\frac1\pi{\rm Im}\int^{E_F}{\rm tr}[\sigma_xGVG]_{ii}\,dE=\sum_j\chi_{ij}B_jv_j, \tag{9}$$

with the same $\chi$ as in (3).

The transverse field $B_iv_i$ has two parts. The exchange field generated by the moment itself is parallel to the moment and supplies $B_iu_i$. The remainder is the constraining field $h_i=B_i(v_i-u_i)$.

To find the torque, note that the state is the ground state in the total field $\mathbf b_i$. Hence $\delta\langle T\rangle=\sum_i\mathbf b_i\cdot\delta\mathbf m_i$ for any small change of state. The repulsion contributes $-\frac U2\sum_i\mathbf m_i\cdot\delta\mathbf m_i$. The exchange part of $\mathbf b_i$ cancels this, and to leading order

$$\frac{\partial E}{\partial u_i}=h_iM_i=A_i(v_i-u_i). \tag{10}$$

By (9), $Au=BMu=B\chi Bv$, so the torque is $(A-B\chi B)v=K^0v$. The matrix built from the Liechtenstein constants thus gives the correct torque when it acts on the *field* tilts. The moment tilts follow from the same relation:

$$u=A^{-1}B\chi Bv=(1-A^{-1}K^0)v .$$

Since $Ku=K^0v$ for every $v$,

$$K=K^0(1-A^{-1}K^0)^{-1}=K^0(A-K^0)^{-1}A. \tag{11}$$

Splitting the last $A$ as before reproduces (8). The error of the bare theory is the replacement of $v$ by $u$.

An open four-site chain with four electrons, $t=200$ meV and $U=1200$ meV, tests the matrix form on inequivalent sites: the moments are 0.94 at the ends and 0.89 inside. The end bond changes from $-12.9$ to $-15.2$ meV and the middle bond from $-11.0$ to $-13.8$ meV. Equation (8) and the field $h_iM_i=(Ku)_i$ were both tested there against directly constrained states.

## Magnons of a ferromagnet

A site has spin $\frac\hbar2M\mathbf e$ and precesses according to $\frac\hbar2M\dot{\mathbf e}=(\partial E/\partial\mathbf e)\times\mathbf e$. Tilts along $y$ have the same stiffness as tilts along $x$. The mixed term vanishes because its spin trace is $i(G^\downarrow_{ij}G^\uparrow_{ji}-G^\uparrow_{ij}G^\downarrow_{ji})=0$. For a mode with eigenvalue $\kappa$ of $K$,

$$\tfrac\hbar2M\dot u_x=\kappa u_y,\qquad \tfrac\hbar2M\dot u_y=-\kappa u_x,$$

so the magnon energy is $\omega=2\kappa/M$. With one site per cell, (1) gives the bare value

$$\omega_0(q)=\frac4M\sum_jJ_{0j}(1-\cos qR_j).$$

Since $A=\Delta M/2$, the ratio $\kappa_0/A$ equals $\omega_0/\Delta$, and (11) becomes Bruno's renormalization

$$\omega=\frac{\omega_0}{1-\omega_0/\Delta},\qquad 1-\frac{\omega_0}{\omega}=\frac{\omega_0}{\Delta}. \tag{12}$$

When $\omega_0\propto q^2$ at small $q$, the relative deficit also vanishes as $q^2$ and the spin-wave stiffness is unaffected. The deficit is largest where $\omega_0$ is largest, which for a rising dispersion is at short wavelength.

For the opening dimer with $t=200$ meV and $\Delta=600$ meV, the mode with opposite tilts has $\omega_0=400\times600/1000=240$ meV. Then $\omega=240/(1-0.4)=400$ meV $=2t$. This is the exact energy for flipping the spin and moving the electron to the antibonding orbital.

**A dynamic comparison.** In a saturated ferromagnet, remove an up electron $k$ and add a down electron $k+q$. Let $x_k=\varepsilon_{k+q}-\varepsilon_k$. Within these one-flip states the Hamiltonian, relative to the reference, is $(\Delta+x_k)\delta_{kk'}-U/N$: the down electron meets all the up electrons, and the hole removes $U/N$. With $\langle\cdot\rangle$ the average over occupied $k$ and $\Delta=UN_{\rm el}/N$, its magnon obeys

$$1=\Delta\left\langle\frac1{\Delta+x-\omega_d}\right\rangle .$$

In the same notation, a field $b\cos qR_i$ lowers the energy by $\frac{b^2}{2}\sum_k(\Delta+x_k)^{-1}$, using the symmetry $q\to-q$. Comparison with $\frac12\chi b^2N/2$ gives $\chi=2M\langle(\Delta+x)^{-1}\rangle$. At $q=\pi$, where $k+q$ and $k-q$ coincide, both expressions double and $\chi$ is unchanged. Equations (4) and (7) then give

$$\omega_0=\Delta-\Delta^2\left\langle\frac1{\Delta+x}\right\rangle,\qquad \omega=\left\langle\frac1{\Delta+x}\right\rangle^{-1}-\Delta .$$

Expanding for large $\Delta$,

$$\omega_0\simeq\langle x\rangle-\frac{\langle x^2\rangle}\Delta,\qquad \omega\simeq\omega_d\simeq\langle x\rangle-\frac{\langle x^2\rangle-\langle x\rangle^2}\Delta .$$

The constraining field restores the missing $\langle x\rangle^2/\Delta$.

A ten-site ring with three electrons, $t=200$ meV and $U=6000$ meV has $M=0.3$ and $\Delta=1800$ meV. Energies are in meV.

| $q/\pi$ | bare | constrained | dynamic |
|---|---|---|---|
| 0.2 | 57.8 | 59.8 | 59.5 |
| 0.6 | 353.9 | 440.5 | 436.3 |
| 1.0 | 502.0 | 696.1 | 695.3 |

The deficit relative to the constrained value grows from $57.8/1800=3.2\%$ to $502.0/1800=27.9\%$. The constrained and dynamic values differ by at most about 1% on this ring. This agreement holds within mean field, since the dynamic value uses only the one-flip states. Exact diagonalization of the ring keeps the saturated state as ground state but puts the lowest spin-$\frac12$ state at 17.7 meV for $q=0.2\pi$ and 522.1 meV for $q=\pi$, well below the dynamic column.

## The half-filled dimer

With two electrons and $U>2t$ the dimer is antiferromagnetic. The up-spin matrix has diagonal $\mp B$ and off-diagonal $-t$, with levels $\pm R$, $R=\sqrt{t^2+B^2}$. The moment is $M=B/R$. Inserting $B=UM/2$ gives $R=U/2$ and

$$M^2=1-4t^2/U^2 .$$

Since $H_\sigma^2=R^2$, both spins have $G_{12}=-t/(z^2-R^2)$. Equation (6) with $E_F=0$ yields

$$J_{12}=-\frac{\Delta^2}{4\pi}\int_0^\infty\frac{t^2\,dy}{(y^2+R^2)^2}=-\frac{\Delta^2t^2}{16R^3}=-\frac{M^2t^2}{2U}.$$

By (1) all four elements of $K^0$ equal $M^2t^2/U$. Equal tilts $(1,1)$, which cant the moments, have $\kappa_0=2M^2t^2/U$. With $A=UM^2/2$, $\kappa_0/A=4t^2/U^2=1-M^2$. Equation (11) gives $\kappa=\kappa_0/M^2$, so the constrained constant is $J_{12}=-t^2/(2U)$.

This can be checked at any angle. The density matrix has site blocks $\rho_{ii}=\frac12(1+\mathbf m_i\cdot\boldsymbol\sigma)$ at unit charge and an off-diagonal block $C$. For a single determinant $\rho^2=\rho$, so

$$CC^\dagger=\rho_{11}-\rho_{11}^2=\tfrac14(1-m_1^2),\qquad C^\dagger C=\tfrac14(1-m_2^2).$$

The two sizes are therefore equal, and $C=\frac12\sqrt{1-m^2}\,W$ with $W$ unitary. The off-diagonal block of $\rho^2=\rho$ requires $W(\mathbf m_2\cdot\boldsymbol\sigma)W^\dagger=-\mathbf m_1\cdot\boldsymbol\sigma$: $W$ rotates $\mathbf m_2$ into $-\mathbf m_1$. For tilts $\theta$ on both sites the smallest such rotation is by $2\theta$, so ${\rm Re\,tr}\,W$ is at most $2\cos\theta$. The lowest hopping energy is $-2t\sqrt{1-m^2}\cos\theta$. With $c=\sqrt{1-m^2}$,

$$E=-2tc\cos\theta+\tfrac12Uc^2 ,$$

which is lowest at $c=(2t/U)\cos\theta$, where

$$E=-\frac{2t^2}U\cos^2\theta .$$

This is the Heisenberg form with $J_{12}=-t^2/(2U)$ at every angle, up to a constant, for states with $m>0$. At $m=0$ the condition on $W$ is empty and $E=-2t+U/2$; for $2t<U<4t$ this nonmagnetic state lies lower once $\cos^2\theta<U(4t-U)/4t^2$.

For $t=200$ meV and $U=1200$ meV, $M^2=1-\frac19=0.889$. The bare constant is $-14.8$ meV and the constrained one $-16.7$ meV, a deficit of 11% relative to the latter.

The exact singlet-triplet gap sets a different standard. Replacing $\mathbf e_i$ by $2\mathbf S_i$ with spin one-half turns $-2J_{12}\mathbf e_1\cdot\mathbf e_2$ into a gap $-8J_{12}$: 118.5 meV bare and 133.3 meV constrained. Exact diagonalization gives 121.1 meV, closer to the bare value. The exact gap is

$$\tfrac12\left(\sqrt{U^2+16t^2}-U\right)=\frac{4t^2}U-\frac{16t^4}{U^3}+\dots,$$

and the bare result $4M^2t^2/U$ has the same two terms. So a better constrained mean-field surface need not give a better many-body gap. The ordering depends on $U$: at $U=2.5t$ the exact gap, 221.7 meV, is far from both and slightly closer to the constrained 320.0 meV than to the bare 115.2 meV.

## What each derivation assumes

Both derivations need a collinear gapped reference, local exchange fields, small tilts and an invertible $\chi$. Both describe static tilts; the precession equation adds two assumptions, that the electrons follow the moments adiabatically and that each site precesses as a rigid spin $\frac\hbar2M$. The second is not implied by the first. In the saturated ferromagnet the energy rise per flipped spin of the constrained state is $\omega\,\langle(\Delta+x)^{-1}\rangle^2/\langle(\Delta+x)^{-2}\rangle\le\omega$. On the ring this gives 59.5, 437.2 and 695.6 meV at $q/\pi=0.2$, 0.6 and 1.0, which removes most of the difference from the dynamic values.

The energy derivation also assumes that the prescribed moments can be produced by some field. It needs self-consistency only of the reference state, because the effects of size changes cancel to second order in the tilts. The torque derivation starts from a field and finds the moments it produces. It relies on the exchange field being parallel to the moment, and it obtains the energy by integrating torques.

The energy view also extends to finite angles. For chosen directions consider

$$F=\langle T\rangle-\frac U2\sum_iM_i\mathbf e_i\cdot\mathbf m_i+\frac U4\sum_iM_i^2 .$$

Its minimum over all determinants is the rotated-field band energy plus a constant. On determinants with $\mathbf m_i=M_i\mathbf e_i$ and the reference charges, $F$ equals the constrained energy, apart from the constant charge term. A minimum over a smaller set cannot be lower, and the two agree at the reference. The bare energy rise is therefore a lower bound to the constrained rise at fixed sizes and charges.

In the half-filled dimer at $\theta=60^\circ$ the bare rise is 49.4 meV and the fixed-size rise 66.7 meV. With relaxed sizes the constrained rise is 50.0 meV, and the bound no longer applies. At $90^\circ$ the bare rise, 68.6 meV, exceeds the relaxed limit of 66.7 meV. The underestimate is thus a statement about small tilts or fixed sizes. The remaining angles and wavevectors are in the numerical output.

## Calculated quantities

```
hopping t = 200 meV, dimer and chain U = 1200 meV
chain moments, end and inner site: 0.9445, 0.8910
chain J12 bare = -12.885 meV, constrained = -15.215 meV
chain J23 bare = -11.041 meV, constrained = -13.768 meV
half-filled dimer: M = 0.94281, M^2 = 0.88889, splitting = 1131.37 meV
J12 bare (Green functions) = -14.8148 meV
J12 constrained (energy curvature) = -16.6666 meV
ratio bare/constrained = 0.8889
mean-field energy of the reference = -66.667 meV
energy rise in meV: tilt/deg, bare, sizes relaxed, sizes fixed
  20    7.0346    7.7985    8.0410
  40   25.8531   27.5451   31.1941
  60   49.3538   50.0000   66.6667
bare rise at 90 deg (parallel fields) = 68.6292 meV
relaxed constrained limit at 90 deg = 66.6667 meV
singlet-triplet gap: exact = 121.110 meV
  from bare J, -8 J12 = 118.519 meV; from constrained J = 133.333 meV
one-electron dimer: M = 0.500, splitting = 600.0 meV
q = pi mode: bare = 240.00 meV, constrained = 400.00 meV
  dynamic = 400.00 meV, exact = 400.00 meV
ring: 10 sites, 3 electrons, U = 6000 meV, M = 0.300
ring splitting = 1800.0 meV
magnons in meV: q/pi, bare, constrained, dynamic, bare deficit in %
  0.2     57.83     59.75     59.52    3.21
  0.4    199.27    224.08    221.91   11.07
  0.6    353.89    440.49    436.32   19.66
  0.8    463.49    624.22    621.59   25.75
  1.0    501.98    696.11    695.34   27.89
```
